**Electron-electron decay rate in a disordered three-dimensional metal**

At zero temperature the program tests the rate (ε/ħ)^(3/2) / (3√2 π² ħ ν D^(3/2)), where ε is the energy above the Fermi level, ν the density of states for both spins and D the diffusion constant. It asserts that a golden-rule integral with full Coulomb screening approaches this law at low energy; the free-electron coefficient comes out as 0.86605, against √3/2 = 0.86603. Eigenstates of one disordered lattice sample are asserted to show a near-Lorentzian density spectrum whose width grows by about 2 when q² doubles (output: 1.976). A Monte Carlo sum over two-electron collisions gives the clean ε² coefficient as 0.386, within the asserted 4% of π/8. The program also asserts that an ε² term remains beside the ε^(3/2) term and approaches its clean value at large k_F l, the product of Fermi wavenumber and mean free path. For a Fermi energy of 5 eV, a mean free path of 0.5 nm and ε = 1 meV, the lifetime is 0.74 ns and the rate is about 20 times the clean one. With a mean free path of 20 nm the local exponent at the same energy is 1.96, so the ε² law already holds closely there. The last part sizes temperature, spin-dependent interaction and localization for the disordered example. Its phonon rate is a clean longitudinal estimate, which is far too large for longitudinal phonons at this short mean free path and omits the transverse phonons that dominate there, so it does not give the energy at which phonon emission overtakes the electron-electron rate.

## Numerical check

```python
"""
Zero-temperature electron-electron decay rate in a disordered 3D metal.
Result under test:
    rate = (eps/hbar)^(3/2) / (3 sqrt(2) pi^2 hbar nu D^(3/2))
         = (sqrt(3)/2) eps^(3/2) / (hbar sqrt(E_F) (k_F l)^(3/2))
eps: energy above the Fermi level; nu: density of states, both spins;
D = v_F l/3: diffusion constant; l: mean free path; tau = l/v_F.
Dimensionless variables: x = q l, w = omega tau, y = kappa l (screening),
X = 2 k_F l (largest momentum transfer), p = P/tau (density propagator).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import expit, gamma, zeta

rng = np.random.default_rng(7)


# ---------- density propagator and golden-rule integral ----------
def propagator(x, w):
    """Return p and the response Pi/nu = 1 + i w p, free of cancellation."""
    z = x / (1 - 1j * w)
    small = np.abs(z) < 0.05
    z_safe = np.where(small, 1.0, z)
    r = np.where(small, z**2/3 - z**4/5 + z**6/7 - z**8/9,
                 1 - np.arctan(z_safe) / z_safe)
    return (1 - r) / (r - 1j * w), r * (1 - 1j * w) / (r - 1j * w)


def golden_rule(w_max, X, y, n_w=40, n_x=400):
    """Integral of w x^2 (Re p)^2 |u|^2 over x < X and 0 < w < w_max.
    The factor w counts electron-hole pairs; u = nu U is the screened force."""
    s, ws = np.polynomial.legendre.leggauss(n_w)
    s, ws = (s + 1) / 2, ws / 2
    g, wg = np.polynomial.legendre.leggauss(n_x)
    g, wg = (g + 1) / 2, wg / 2
    w = (w_max * s**2)[:, None]
    low = np.log(1e-3 * np.sqrt(w))
    span = np.log(X) - low
    x = np.exp(low + span * g[None, :])
    p, response = propagator(x, w)
    u = 1 / (x**2 / y**2 + response)
    inner = np.sum(w * x**3 * p.real**2 * np.abs(u)**2 * span * wg, axis=1)
    return np.sum(inner * 2 * w_max * s * ws)


def local_exponent(w, X, y):
    return np.log(golden_rule(1.05*w, X, y) / golden_rule(w/1.05, X, y)) \
        / np.log(1.05**2)


def clean_coefficient(X, y):
    pieces = [0, min(y, X) / 2, X]
    J = sum(quad(lambda x: (1 + x*x/y**2)**-2, a, b)[0]
            for a, b in zip(pieces[:-1], pieces[1:]))
    return np.pi**2 / 8 * J


def quadratic_coefficient(X, y):
    """Coefficient of w^2 left after removing the diffusive w^(3/2) term."""
    def f(x):
        p0 = propagator(x, 0.0)[0].real
        return x*x * p0**2 / (1 + x*x/y**2)**2 - 9 / x**2
    edges = [1e-4] + [e for e in (1.0, 30.0, 1000.0) if e < X] + [X]
    total = sum(quad(f, a, b, limit=300)[0]
                for a, b in zip(edges[:-1], edges[1:]))
    return 0.5 * (total - 9 / X)


# transport equation solved on a grid of angles, against the closed propagator
mu, w_mu = np.polynomial.legendre.leggauss(80)
for x, w in ((2.0, 0.3), (0.5, 0.1), (0.02, 1e-4)):
    matrix = np.diag(1 - 1j*w + 1j*x*mu) - np.outer(np.ones(80), w_mu/2)
    p_grid = np.sum(w_mu/2 * np.linalg.solve(matrix, np.ones(80)))
    assert abs(p_grid / propagator(x, w)[0] - 1) < 1e-6
diffusive_error = abs(p_grid * (x**2/3 - 1j*w) - 1)
assert diffusive_error < 1e-3

# ---------- eigenstates of a disordered lattice: is the spectrum diffusive? ----
L, disorder = 12, 9.0
site = np.arange(L**3).reshape(L, L, L)
H = np.diag(disorder * (rng.random(L**3) - 0.5))
for axis in range(3):
    neighbour = np.roll(site, 1, axis=axis)
    H[site.ravel(), neighbour.ravel()] = -1.0
    H[neighbour.ravel(), site.ravel()] = -1.0
levels, states = np.linalg.eigh(H)
chosen = np.abs(levels) < 0.6
distance = np.abs(levels[:, None] - levels[chosen][None, :]).ravel()
order = np.argsort(distance)
coords = np.indices((L, L, L)).reshape(3, -1)


def spectral_weight(directions):
    total = 0
    for d in directions:
        phase = 2*np.pi/L * (np.array(d) @ coords)
        for part in (np.cos(phase), np.sin(phase)):
            total = total + (states.T @ (part[:, None]*states[:, chosen]))**2
    cumulative = np.cumsum(total.ravel()[order])
    return cumulative / cumulative[-1]


cum1 = spectral_weight([(1, 0, 0), (0, 1, 0), (0, 0, 1)])
cum2 = spectral_weight([(1, 1, 0), (0, 1, 1), (1, 0, 1)])
sorted_distance = distance[order]
width1 = sorted_distance[np.searchsorted(cum1, 0.5)]
width2 = sorted_distance[np.searchsorted(cum2, 0.5)]
inside_half = cum1[np.searchsorted(sorted_distance, 0.5*width1)]
inside_twice = cum1[np.searchsorted(sorted_distance, 2*width1)]
lorentz_half = 2/np.pi*np.arctan(0.5)
lorentz_twice = 2/np.pi*np.arctan(2.0)
# one finite sample: tolerances cover sample noise and the cut-off far tail;
# ballistic motion on this clean cubic band would give a width ratio near 0.97
assert 1.65 < width2/width1 < 2.4
assert abs(inside_half - lorentz_half) < 0.06
assert abs(inside_twice - lorentz_twice) < 0.08

# ---------- explicit two-electron collisions in a clean metal ----------
# units hbar = m = k_F = 1, constant interaction 1/nu = pi^2
e_mc, n_mc = 0.01, 2_000_000
k1, k_low = np.sqrt(1 + 2*e_mc), np.sqrt(1 - 2*e_mc)
total = 0.0
for _ in range(4):
    k2 = (k_low**3 + (1 - k_low**3) * rng.random(n_mc))**(1/3)
    cos12 = 2*rng.random(n_mc) - 1
    cos_out = 2*rng.random(n_mc) - 1
    P = np.sqrt(k1**2 + k2**2 + 2*k1*k2*cos12)
    rel = 0.5*np.sqrt(np.maximum(k1**2 + k2**2 - 2*k1*k2*cos12, 0))
    mean_e = 0.5*(P**2/4 + rel**2)
    swing = 0.5*P*rel*cos_out
    allowed = (mean_e + swing > 0.5) & (mean_e - swing > 0.5)
    total += np.sum(rel * allowed) / (4*np.pi**2)
shell = 4*np.pi/3*(1 - k_low**3)
rate_mc = 2*np.pi * 2*shell/(2*np.pi)**3 * np.pi**4 * total/(4*n_mc)
clean_mc = rate_mc * 0.5 / e_mc**2
# sampling noise below 1 percent plus a correction of order eps/E_F
assert abs(clean_mc / (np.pi/8) - 1) < 0.04

# ---------- worked example ----------
hbar, e, m = sc.hbar, sc.e, sc.m_e
EF, l, eps = 5.0*e, 0.5e-9, 1e-3*e
l_good = 20e-9
kF = np.sqrt(2*m*EF)/hbar
vF = hbar*kF/m
nu = m*kF/(np.pi**2*hbar**2)
D = vF*l/3
tau = l/vF
kappa = np.sqrt(e**2*nu/sc.epsilon_0)
X, y, w_ex = 2*kF*l, kappa*l, eps*tau/hbar
to_rate = 1/(np.pi**3*hbar*nu*l**3)


def rate_law(energy):
    return (energy/hbar)**1.5/(3*np.sqrt(2)*np.pi**2*hbar*nu*D**1.5)


rate = rate_law(eps)
rate_kFl = np.sqrt(3)/2*eps**1.5/(hbar*np.sqrt(EF)*(kF*l)**1.5)
assert abs(rate/rate_kFl - 1) < 1e-10

# golden-rule integral with full Coulomb screening at very low energy
w_low = 1e-10
energy_low = w_low*hbar/tau
rate_low = golden_rule(w_low, X, y)*to_rate
coefficient = rate_low*hbar*np.sqrt(EF)*(kF*l)**1.5/energy_low**1.5
assert abs(rate_low/rate_law(energy_low) - 1) < 3e-4
assert abs(coefficient - np.sqrt(3)/2) < 3e-4

# momentum integral on its own
momentum_integral = quad(lambda q: q*q/(1 + q**4), 0, np.inf)[0]/(2*np.pi**2)
assert abs(momentum_integral*4*np.sqrt(2)*np.pi - 1) < 1e-7

# quadratic remainder and its clean limit
A = np.sqrt(3)*np.pi/np.sqrt(2)
B = quadratic_coefficient(X, y)
B_clean = clean_coefficient(X, y)
w_mid = 1e-5
remainder = (golden_rule(w_mid, X, y) - A*w_mid**1.5)/w_mid**2
assert abs(remainder/B - 1) < 0.04      # next term is of relative order sqrt(w)
ratio_far = quadratic_coefficient(2e4, 1e4*kappa/kF) \
    / clean_coefficient(2e4, 1e4*kappa/kF)
assert abs(ratio_far - 1) < 0.01

rate_full = golden_rule(w_ex, X, y)*to_rate
rate_clean = B_clean*w_ex**2*to_rate
J = quad(lambda q: (1 + q*q/kappa**2*kF**2)**-2, 0, 2)[0]*kF
assert abs(rate_clean/(eps**2*J/(8*np.pi*hbar**3*nu*vF**2)) - 1) < 1e-8
cross = (A/B_clean)**2*hbar/tau
exponent = local_exponent(w_ex, X, y)

# cleaner metal, same band
scale = l_good/l
Xg, yg, tau_g = X*scale, y*scale, tau*scale
Bg_clean = clean_coefficient(Xg, yg)
cross_g = (A/Bg_clean)**2*hbar/tau_g
exponent_g = local_exponent(eps*tau_g/hbar, Xg, yg)
ratio_g = quadratic_coefficient(Xg, yg)/Bg_clean
assert exponent < 1.65 and 1.85 < exponent_g < 2.1
assert cross_g < 0.01*hbar/tau_g


# ---------- neglected effects ----------
def thermal_ratio(T):
    """Relaxation rate at temperature T over its zero-temperature value."""
    t = sc.k*T/eps

    def bose(a):
        return np.exp(-a)/(-np.expm1(-a))
    top = np.sqrt(1 + 45*t)
    cuts = [0, np.sqrt(t), np.sqrt(max(1 - 20*t, 2*t)), 1, top]
    lose = sum(quad(lambda s: 2*s*s*(bose(s*s/t) + expit((1 - s*s)/t)),
                    a, b, limit=200)[0] for a, b in zip(cuts[:-1], cuts[1:]))
    end = np.sqrt(45*t)
    gain = sum(quad(lambda s: 2*s*s*(bose(s*s/t) + expit(-(1 + s*s)/t)),
                    a, b, limit=200)[0]
               for a, b in ((0, np.sqrt(t)), (np.sqrt(t), end)))
    series = 2/3 + 2*gamma(1.5)*zeta(1.5)*t**1.5 + np.pi**2/12*t**2
    assert abs((lose + gain)/series - 1) < 2e-3
    return (lose + gain)*1.5


thermal_01, thermal_1 = thermal_ratio(0.1), thermal_ratio(1.0)

# phonon emission: clean longitudinal deformation-potential estimate
density, sound = 7000.0, 4000.0
Lam = 2*EF/3
q_max = eps/(hbar*sound)
rate_ph = Lam**2*q_max**3/(12*np.pi*hbar*density*sound*vF)
theta_max = 2*np.arcsin(q_max/(2*kF))
angle_part = quad(lambda th: 0.5*np.sin(th)*2*np.sin(th/2), 0, theta_max,
                  epsabs=0)[0]*kF
rate_ph_angle = 2*np.pi/hbar*nu/2*Lam**2*hbar/(2*density*sound)*angle_part
assert abs(rate_ph/rate_ph_angle - 1) < 1e-6
eps_ph = eps*(rate/rate_ph)**(1/1.5)

# spin-triplet channel with Landau parameter F
F = -0.3


def triplet_integrand(x):
    u = F*(x*x - 1j)/((1 + F)*x*x - 1j)
    return x**4/(x**4 + 1)*(-u.imag)


triplet = 3*quad(triplet_integrand, 0, np.inf)[0]/(np.pi/(2*np.sqrt(2)))
b = 1 + F
assert abs(triplet/(3*F*F*(b**-1.5 - 1)/(1 - b*b)) - 1) < 1e-6

# ---------- output ----------
print("TESTS OF THE STEPS")
print(f"lattice disorder width / hopping       {disorder:.1f}")
print(f"lattice sites per edge                 {L}")
print(f"lattice half-width, smallest q         {width1:.4f} hopping")
print(f"width ratio when q^2 doubles           {width2/width1:.3f}")
print(f"weight inside half / twice the width   {inside_half:.3f} / "
      f"{inside_twice:.3f}")
print(f"same for a Lorentzian                  {lorentz_half:.3f} / "
      f"{lorentz_twice:.3f}")
print(f"clean coefficient, Monte Carlo         {clean_mc:.4f}")
print(f"clean coefficient pi/8                 {np.pi/8:.4f}")
print(f"disordered coefficient, integral       {coefficient:.5f}")
print(f"disordered coefficient sqrt(3)/2       {np.sqrt(3)/2:.5f}")
print(f"eps^2 term over clean, k_F l = 10^4    {ratio_far:.4f}")
print("EXAMPLE: STRONGLY DISORDERED METAL")
print(f"Fermi energy                           {EF/e:.2f} eV")
print(f"mean free path                         {l*1e9:.2f} nm")
print(f"electron energy eps                    {eps/e*1e3:.2f} meV")
print(f"Fermi wavenumber                       {kF*1e-9:.3f} 1/nm")
print(f"Fermi velocity                         {vF:.4e} m/s")
print(f"k_F l                                  {kF*l:.3f}")
print(f"density of states                      {nu*e*1e-27:.3f} 1/(eV nm^3)")
print(f"diffusion constant                     {D*1e4:.3f} cm^2/s")
print(f"resistivity                            {1e8/(e*e*nu*D):.1f} uOhm cm")
print(f"screening wavenumber                   {kappa*1e-9:.2f} 1/nm")
print(f"hbar/tau                               {hbar/tau/e:.3f} eV")
print(f"diffusion length sqrt(hbar D/eps)      "
      f"{np.sqrt(hbar*D/eps)*1e9:.2f} nm")
print(f"decay rate, eps^(3/2) law              {rate:.4e} 1/s")
print(f"lifetime                               {1e9/rate:.4f} ns")
print(f"level width hbar*rate/eps              {hbar*rate/eps:.3e}")
print(f"clean eps^2 rate                       {rate_clean:.4e} 1/s")
print(f"disordered over clean rate             {rate/rate_clean:.2f}")
print(f"full integral rate                     {rate_full:.4e} 1/s")
print(f"full over eps^(3/2) law                {rate_full/rate:.4f}")
print(f"eps^2 term over clean eps^2 term       {B/B_clean:.3f}")
print(f"local exponent at eps                  {exponent:.3f}")
print(f"crossover energy (clean eps^2 term)    {cross/e:.3f} eV")
print("CLEANER METAL, SAME BAND AND ENERGY")
print(f"mean free path                         {l_good*1e9:.1f} nm")
print(f"k_F l                                  {kF*l_good:.1f}")
print(f"hbar/tau                               {hbar/tau_g/e*1e3:.2f} meV")
print(f"crossover energy                       {cross_g/e*1e6:.3f} ueV")
print(f"local exponent at eps                  {exponent_g:.3f}")
print(f"eps^2 term over clean eps^2 term       {ratio_g:.3f}")
print("NEGLECTED EFFECTS, DISORDERED EXAMPLE")
print(f"rate at 0.1 K over rate at 0 K         {thermal_01:.4f}")
print(f"rate at 1 K over rate at 0 K           {thermal_1:.4f}")
print(f"mass density, sound speed (rough)      {density:.0f} kg/m^3, "
      f"{sound:.0f} m/s")
print(f"phonon emission rate, clean estimate   {rate_ph:.3e} 1/s")
print(f"largest phonon q times l               {q_max*l:.3f}")
print(f"clean longitudinal phonons match e-e   {eps_ph/e*1e3:.2f} meV")
print(f"triplet share for F = {F:.1f}             {triplet:.3f}")
print(f"localization scale 1/(k_F l)^2         {1/(kF*l)**2:.4f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
TESTS OF THE STEPS
lattice disorder width / hopping       9.0
lattice sites per edge                 12
lattice half-width, smallest q         0.1625 hopping
width ratio when q^2 doubles           1.976
weight inside half / twice the width   0.315 / 0.692
same for a Lorentzian                  0.295 / 0.705
clean coefficient, Monte Carlo         0.3861
clean coefficient pi/8                 0.3927
disordered coefficient, integral       0.86605
disordered coefficient sqrt(3)/2       0.86603
eps^2 term over clean, k_F l = 10^4    1.0016
EXAMPLE: STRONGLY DISORDERED METAL
Fermi energy                           5.00 eV
mean free path                         0.50 nm
electron energy eps                    1.00 meV
Fermi wavenumber                       11.456 1/nm
Fermi velocity                         1.3262e+06 m/s
k_F l                                  5.728
density of states                      15.232 1/(eV nm^3)
diffusion constant                     2.210 cm^2/s
resistivity                            185.4 uOhm cm
screening wavenumber                   16.60 1/nm
hbar/tau                               1.746 eV
diffusion length sqrt(hbar D/eps)      12.06 nm
decay rate, eps^(3/2) law              1.3573e+09 1/s
lifetime                               0.7367 ns
level width hbar*rate/eps              8.934e-04
clean eps^2 rate                       6.1341e+07 1/s
disordered over clean rate             22.13
full integral rate                     1.4368e+09 1/s
full over eps^(3/2) law                1.0585
eps^2 term over clean eps^2 term       1.306
local exponent at eps                  1.527
crossover energy (clean eps^2 term)    0.490 eV
CLEANER METAL, SAME BAND AND ENERGY
mean free path                         20.0 nm
k_F l                                  229.1
hbar/tau                               43.65 meV
crossover energy                       7.651 ueV
local exponent at eps                  1.960
eps^2 term over clean eps^2 term       1.039
NEGLECTED EFFECTS, DISORDERED EXAMPLE
rate at 0.1 K over rate at 0 K         1.0056
rate at 1 K over rate at 0 K           1.1849
mass density, sound speed (rough)      7000 kg/m^3, 4000 m/s
phonon emission rate, clean estimate   1.059e+08 1/s
largest phonon q times l               0.190
clean longitudinal phonons match e-e   5.48 meV
triplet share for F = -0.3             0.375
localization scale 1/(k_F l)^2         0.0305
ALL CHECKS PASSED
```
